# Real Gaunt coefficients from complex ones, and closure for p functions: a program that tests the result

```python
# Result under test: real Gaunt coefficients G = int S1 S2 S3 dOmega follow from
# complex ones C = int Y1 Y2 Y3 dOmega by S = U Y, with four selection rules, and
# for p functions a,b,c,d in {x,y,z}
#   sum_LM G_ab^LM G_cd^LM
#     = 3/(20 pi) (d_ab d_cd + d_ac d_bd + d_ad d_bc),  d = Kronecker delta.
# Y: complex harmonics with Condon-Shortley phase; S: real harmonics;
# U: unitary basis change. All quantities are dimensionless.
import itertools
from math import factorial
import numpy as np
from scipy.special import lpmv
from sympy.physics.wigner import gaunt

LMAX = 3
LM = [(l, m) for l in range(LMAX + 1) for m in range(-l, l + 1)]
N = len(LM)
index = {lm: i for i, lm in enumerate(LM)}
pi = np.pi


def theta_part(l, k, z):
    norm = np.sqrt((2*l + 1)/(4*pi)*factorial(l - k)/factorial(l + k))
    return norm*lpmv(k, l, z)  # includes the Condon-Shortley phase


def complex_harmonics(z, phi):
    rows = []
    for l, m in LM:
        k = abs(m)
        y = theta_part(l, k, z)*np.exp(1j*k*phi)
        rows.append(y if m >= 0 else (-1)**k*np.conj(y))
    return np.array(rows)


def real_harmonics(z, phi):
    rows = []
    for l, m in LM:
        k = abs(m)
        t = theta_part(l, k, z)*(-1)**k
        if m == 0:
            rows.append(t + 0*phi)
        elif m > 0:
            rows.append(np.sqrt(2)*t*np.cos(k*phi))
        else:
            rows.append(np.sqrt(2)*t*np.sin(k*phi))
    return np.array(rows)


# Product quadrature, exact for every polynomial integrand used here
nodes, node_weights = np.polynomial.legendre.leggauss(12)
n_phi = 24
angles = 2*pi*np.arange(n_phi)/n_phi
Z, PHI = [a.ravel() for a in np.meshgrid(nodes, angles, indexing="ij")]
W = np.repeat(node_weights, n_phi)*2*pi/n_phi
Y = complex_harmonics(Z, PHI)
S = real_harmonics(Z, PHI)

# Real harmonics against their Cartesian forms, including signs
s = np.sqrt(1 - Z**2)
X, YC = s*np.cos(PHI), s*np.sin(PHI)
p_cart = np.sqrt(3/(4*pi))*np.array([YC, Z, X])
d_cart = np.sqrt(15/(4*pi))*np.array(
    [X*YC, YC*Z, (3*Z**2 - 1)/np.sqrt(12), X*Z, (X**2 - YC**2)/2])
assert np.allclose(S[1:4], p_cart, atol=1e-12)
assert np.allclose(S[4:9], d_cart, atol=1e-12)

# Basis change
U = np.zeros((N, N), complex)
for l, m in LM:
    i, k = index[l, m], abs(m)
    if m == 0:
        U[i, i] = 1
    elif m > 0:
        U[i, index[l, k]] = (-1)**k/np.sqrt(2)
        U[i, index[l, -k]] = 1/np.sqrt(2)
    else:
        U[i, index[l, k]] = -1j*(-1)**k/np.sqrt(2)
        U[i, index[l, -k]] = 1j/np.sqrt(2)
unitarity_error = np.max(abs(U @ U.conj().T - np.eye(N)))
basis_error = np.max(abs(U @ Y - S))
assert unitarity_error < 1e-13 and basis_error < 1e-12
for row in range(N):
    for l, mu in LM:
        assert abs(U[row, index[l, -mu]]
                   - (-1)**abs(mu)*np.conj(U[row, index[l, mu]])) < 1e-13

# Complex coefficients: closed form (sympy) against quadrature
C = np.zeros((N, N, N))
for a, b, c in itertools.product(range(N), repeat=3):
    (l1, m1), (l2, m2), (l3, m3) = LM[a], LM[b], LM[c]
    C[a, b, c] = float(gaunt(l1, l2, l3, m1, m2, m3))
C_quad = np.einsum("ap,bp,cp,p->abc", Y, Y, Y, W, optimize=True)
complex_error = np.max(abs(C - C_quad))
assert complex_error < 1e-12
flip = [index[l, -m] for l, m in LM]
assert np.allclose(C_quad, C_quad[np.ix_(flip, flip, flip)], atol=1e-12)

# Real coefficients: transformed closed form against direct quadrature
G_complex = np.einsum("ai,bj,ck,ijk->abc", U, U, U, C, optimize=True)
G_quad = np.einsum("ap,bp,cp,p->abc", S, S, S, W, optimize=True)
transform_error = np.max(abs(G_complex - G_quad))
assert transform_error < 1e-12
G = G_complex.real


def sign_choice(ms):
    for signs in itertools.product((1, -1), repeat=3):
        mus = [q*abs(m) for q, m in zip(signs, ms)]
        if sum(mus) == 0:
            return mus
    return None


# One-term formula and selection rules, both judged by the quadrature
one_term_error = 0.0
allowed = nonzero = 0
accidental = []
only_failed = [0, 0, 0, 0]
for a, b, c in itertools.product(range(N), repeat=3):
    ls = [LM[i][0] for i in (a, b, c)]
    ms = [LM[i][1] for i in (a, b, c)]
    mus = sign_choice(ms)
    value = 0.0
    if mus is not None:
        i, j, k = [index[l, mu] for l, mu in zip(ls, mus)]
        factor = 1 if ms == [0, 0, 0] else 2
        value = factor*(U[a, i]*U[b, j]*U[c, k]).real*C[i, j, k]
    one_term_error = max(one_term_error, abs(value - G_quad[a, b, c]))
    rules = [abs(ls[0] - ls[1]) <= ls[2] <= ls[0] + ls[1],
             sum(ls) % 2 == 0,
             mus is not None,
             sum(m < 0 for m in ms) % 2 == 0]
    is_nonzero = abs(G_quad[a, b, c]) > 1e-10
    nonzero += is_nonzero
    if all(rules):
        allowed += 1
        if not is_nonzero:
            accidental.append((LM[a], LM[b], LM[c]))
    else:
        assert not is_nonzero
        if sum(rules) == 3:
            only_failed[rules.index(False)] += 1
assert one_term_error < 1e-12
assert min(only_failed) > 0
assert ((3, 2), (3, 2), (2, 0)) in accidental

# Hand-derived p tables
g = 1/np.sqrt(20*pi)
complex_table = {
    ((1, 0), (1, 0), (0, 0)): 1/np.sqrt(4*pi),
    ((1, 1), (1, -1), (0, 0)): -1/np.sqrt(4*pi),
    ((1, 0), (1, 0), (2, 0)): 2*g,
    ((1, 1), (1, -1), (2, 0)): g,
    ((1, 1), (1, 0), (2, -1)): -np.sqrt(3)*g,
    ((1, 1), (1, 1), (2, -2)): np.sqrt(6)*g}
for key, value in complex_table.items():
    assert abs(C_quad[tuple(index[q] for q in key)] - value) < 1e-12
P = {"x": index[1, 1], "y": index[1, -1], "z": index[1, 0]}
real_table = {
    ("z", "z", 2, 0): 2*g, ("x", "x", 2, 0): -g, ("y", "y", 2, 0): -g,
    ("x", "x", 2, 2): np.sqrt(3)*g, ("y", "y", 2, 2): -np.sqrt(3)*g,
    ("x", "y", 2, -2): np.sqrt(3)*g, ("y", "z", 2, -1): np.sqrt(3)*g,
    ("x", "z", 2, 1): np.sqrt(3)*g}
expected = np.zeros((3, 3, N))
axes = "xyz"
for a in range(3):
    expected[a, a, 0] = 1/np.sqrt(4*pi)
for (a, b, L, M), value in real_table.items():
    i, j = axes.index(a), axes.index(b)
    expected[i, j, index[L, M]] = expected[j, i, index[L, M]] = value
order = [P[a] for a in axes]
Gp_quad = G_quad[np.ix_(order, order, range(N))]
assert np.allclose(Gp_quad, expected, atol=1e-12)

# Closure: transformed coefficients, four-function quadrature, delta formula
Gp = G[np.ix_(order, order, range(N))]
closure = np.einsum("abq,cdq->abcd", Gp, Gp)
part0 = np.einsum("abq,cdq->abcd", Gp[:, :, :1], Gp[:, :, :1])
part2 = np.einsum("abq,cdq->abcd", Gp[:, :, 4:9], Gp[:, :, 4:9])
Sp = S[order]
four = np.einsum("ap,bp,cp,dp,p->abcd", Sp, Sp, Sp, Sp, W, optimize=True)
e = np.eye(3)
d1 = np.einsum("ab,cd->abcd", e, e)
d2 = np.einsum("ac,bd->abcd", e, e)
d3 = np.einsum("ad,bc->abcd", e, e)
formula = 3/(20*pi)*(d1 + d2 + d3)
closure_error = np.max(abs(closure - four))
formula_error = np.max(abs(formula - four))
assert closure_error < 1e-12 and formula_error < 1e-12
assert np.allclose(part0 + part2, four, atol=1e-12)
assert np.allclose(part0, d1/(4*pi), atol=1e-12)
assert np.max(abs(part0 - four)) > 0.05

# Worked example: square of a p function along the unit vector u
u = np.array([1.0, 2.0, 2.0])/3
D = np.einsum("a,b,abq->q", u, u, Gp)
density = (u @ Sp)**2
assert np.allclose(D, S @ (W*density), atol=1e-12)
assert np.allclose(D @ S, density, atol=1e-12)
total, weight0, weight2 = D @ D, D[0]**2, D[4:9] @ D[4:9]
assert abs(total - W @ density**2) < 1e-12
assert abs(total - 9/(20*pi)) < 1e-12
assert abs(weight0/total - 5/9) < 1e-12
assert abs(weight2/total - 4/9) < 1e-12
S_u = real_harmonics(np.array([u[2]]), np.array([np.arctan2(u[1], u[0])]))[:, 0]
full_at_u, L0_at_u = D @ S_u, D[0]*S_u[0]
assert abs(full_at_u - 3/(4*pi)) < 1e-12
assert abs(L0_at_u - 1/(4*pi)) < 1e-12

print("All numbers are dimensionless; largest l tested:", LMAX)
print(f"g = 1/sqrt(20 pi) = {g:.6f}")
print("Complex coefficients C (l mu, l mu, L M):")
for key in complex_table:
    print(" ", key, f"{C[tuple(index[q] for q in key)]:.6f}")
print("Real coefficients G (a, b, L, M):")
print(f"  x x 0 0: {Gp[0, 0, 0]:.6f}")
for a, b, L, M in real_table:
    value = Gp[axes.index(a), axes.index(b), index[L, M]]
    print(f"  {a} {b} {L} {M}: {value:.6f}")
print("Ordered triples, total:", N**3)
print("Triples obeying all four rules:", allowed)
print("Nonzero real coefficients:", nonzero)
print("Accidental zeros:", len(accidental))
print("G(3 2, 3 2, 2 0) is zero within 1e-10:",
      bool(abs(G_quad[index[3, 2], index[3, 2], index[2, 0]]) < 1e-10))
print("Triples excluded by one rule only:")
for name, count in zip(("triangle", "even l sum", "m magnitudes",
                        "even number of negative m"), only_failed):
    print(f"  {name}: {count}")
print("Closure: L=0 part, L=2 part, sum, four-function integral")
for label in ("xxxx", "xxyy", "zzxx", "xyxy"):
    q = tuple(axes.index(a) for a in label)
    print(f"  {label}: {part0[q]:.6f} {part2[q]:.6f} "
          f"{closure[q]:.6f} {four[q]:.6f}")
print("Example direction u:", " ".join(f"{v:.6f}" for v in u))
for L, M in [(0, 0)] + [(2, m) for m in range(-2, 3)]:
    print(f"  D({L},{M}) = {D[index[L, M]]:.6f}")
print(f"Sum of D^2: {total:.6f}; L=0: {weight0:.6f}; L=2: {weight2:.6f}")
print(f"Fractions: L=0 {weight0/total:.6f}; L=2 {weight2/total:.6f}")
print(f"Squared function at u: full {full_at_u:.6f}; L=0 only {L0_at_u:.6f}")
print("Errors below 1e-12 (transform, one-term, closure):",
      all(q < 1e-12 for q in (transform_error, one_term_error, closure_error)))
print("all good")
```

Output:

```
All numbers are dimensionless; largest l tested: 3
g = 1/sqrt(20 pi) = 0.126157
Complex coefficients C (l mu, l mu, L M):
  ((1, 0), (1, 0), (0, 0)) 0.282095
  ((1, 1), (1, -1), (0, 0)) -0.282095
  ((1, 0), (1, 0), (2, 0)) 0.252313
  ((1, 1), (1, -1), (2, 0)) 0.126157
  ((1, 1), (1, 0), (2, -1)) -0.218510
  ((1, 1), (1, 1), (2, -2)) 0.309019
Real coefficients G (a, b, L, M):
  x x 0 0: 0.282095
  z z 2 0: 0.252313
  x x 2 0: -0.126157
  y y 2 0: -0.126157
  x x 2 2: 0.218510
  y y 2 2: -0.218510
  x y 2 -2: 0.218510
  y z 2 -1: 0.218510
  x z 2 1: 0.218510
Ordered triples, total: 4096
Triples obeying all four rules: 359
Nonzero real coefficients: 353
Accidental zeros: 6
G(3 2, 3 2, 2 0) is zero within 1e-10: True
Triples excluded by one rule only:
  triangle: 21
  even l sum: 293
  m magnitudes: 590
  even number of negative m: 336
Closure: L=0 part, L=2 part, sum, four-function integral
  xxxx: 0.079577 0.063662 0.143239 0.143239
  xxyy: 0.079577 -0.031831 0.047746 0.047746
  zzxx: 0.079577 -0.031831 0.047746 0.047746
  xyxy: 0.000000 0.047746 0.047746 0.047746
Example direction u: 0.333333 0.666667 0.666667
  D(0,0) = 0.282095
  D(2,-2) = 0.097115
  D(2,-1) = 0.194231
  D(2,0) = 0.042052
  D(2,1) = 0.097115
  D(2,2) = -0.072837
Sum of D^2: 0.143239; L=0: 0.079577; L=2: 0.063662
Fractions: L=0 0.555556; L=2 0.444444
Squared function at u: full 0.238732; L=0 only 0.079577
Errors below 1e-12 (transform, one-term, closure): True
all good
```
